\section*{Existence of the exhaustion plateau in a compensated p-type semiconductor}

\subsection*{Premises and notation}

A homogeneous crystal in thermal equilibrium at temperature $T$ contains $N_A$ acceptors and $N_D$ donors per unit volume, with $0\le N_D<N_A$. The compensation ratio and the net acceptor concentration are
\begin{equation}
K=\frac{N_D}{N_A},\qquad \Delta=N_A-N_D=(1-K)N_A .
\label{eq:defs}
\end{equation}
The derivation uses the following premises.
\begin{enumerate}
\item Both bands are parabolic and nondegenerate. With valence edge $E_V$, conduction edge $E_C=E_V+E_g$ and Fermi level $E_F$,
\begin{equation}
p=N_V e^{-(E_F-E_V)/kT},\qquad n=N_C e^{-(E_C-E_F)/kT},
\label{eq:bands}
\end{equation}
where $N_V$ and $N_C$ are proportional to $T^{3/2}$.
\item Each acceptor is either neutral or singly negative. Its level lies at $E_V+E_A$ with $E_A>0$. The factor $g$ is the statistical weight of the neutral state divided by that of the negative state.
\item Each donor carries one positive charge.
\item $E_g$, $E_A$ and $g$ do not depend on temperature, the centres do not interact, and there are no other charges.
\end{enumerate}
Two concentrations carry the temperature dependence:
\begin{equation}
p_1(T)=\frac{N_V}{g}\,e^{-E_A/kT},\qquad n_i(T)=\sqrt{N_CN_V}\;e^{-E_g/2kT}.
\label{eq:p1ni}
\end{equation}
Both increase strictly with $T$, from zero without bound, because each is a product of $T^{3/2}$ and an increasing exponential.

\textbf{Definition.} Let $N_A^0$ be the concentration of neutral acceptors and let $0<\delta<1$ be a tolerance. A temperature belongs to the exhaustion plateau if
\begin{equation}
N_A^0\le\delta\Delta\quad\mathrm{and}\quad n\le\delta\Delta .
\label{eq:plateau}
\end{equation}
The first condition limits the holes still bound to acceptors, the second limits the carriers generated across the gap.

\subsection*{Results}

\textbf{Result 1 (ionization deficit).} If electrons are omitted from the charge balance and $p=(1-d)\Delta$, then
\begin{equation}
p_1=\frac{(1-d)\,(N_A-d\Delta)}{d},
\label{eq:deficit}
\end{equation}
which has one solution $d$ between 0 and 1. It obeys
\begin{equation}
\frac{N_A}{p_1+2N_A}\le d<\frac{N_A}{p_1},
\label{eq:dbounds}
\end{equation}
so that, as $N_A/p_1\to0$,
\begin{equation}
d\simeq\frac{N_A}{p_1}=g\,\frac{N_A}{N_V}\,e^{E_A/kT}.
\label{eq:dlead}
\end{equation}
The leading deficit is set by the total acceptor concentration $N_A$, not by $\Delta$.

\textbf{Result 2 (plateau conditions).} With electrons included, every plateau temperature satisfies
\begin{equation}
p_1\ge\frac{(1-\delta)(N_A-\delta\Delta)}{\delta},\qquad
n_i\le\Delta\sqrt{\delta(1+\delta)} .
\label{eq:nec}
\end{equation}
Conversely, every temperature that satisfies
\begin{equation}
p_1\ge\frac{(1+\delta)(N_A-\delta\Delta)}{\delta},\qquad
n_i\le\Delta\sqrt{\delta(1-\delta)}
\label{eq:suf}
\end{equation}
belongs to the plateau. For small $\delta$ the plateau therefore requires $N_A\ll p_1(T)$ and $n_i(T)\ll N_A(1-K)$ at the same temperature.

\textbf{Result 3 (closure).} Let $T_o$ and $T_s$ be the roots of
\begin{equation}
\frac{p_1(T_o)}{1-\delta}+\frac{n_i(T_o)}{\sqrt{\delta(1+\delta)}}=\frac{N_A}{\delta},
\label{eq:To}
\end{equation}
\begin{equation}
\frac{p_1(T_s)}{1+\delta}+\frac{n_i(T_s)}{\sqrt{\delta(1-\delta)}}=\frac{N_A}{\delta},
\label{eq:Ts}
\end{equation}
and define
\begin{equation}
\Delta_o=\frac{n_i(T_o)}{\sqrt{\delta(1+\delta)}},\qquad
\Delta_s=\frac{n_i(T_s)}{\sqrt{\delta(1-\delta)}} .
\label{eq:Deltas}
\end{equation}
At fixed $N_A$ there is no plateau if $\Delta<\Delta_o$, and there is one if $\Delta_s\le\Delta\le N_A$. Since $\Delta_o$ is positive and independent of $K$, the plateau is absent for every $K$ between $1-\Delta_o/N_A$ and 1: it closes before compensation is complete.

\subsection*{Proof of Result 1}

\textbf{Occupation of the acceptor.} The negative state holds one electron more than the neutral state, at the energy $E_V+E_A$. The grand canonical weights therefore give
\begin{equation}
\frac{N_A^0}{N_A^-}=g\,e^{(E_V+E_A-E_F)/kT}.
\label{eq:occ}
\end{equation}
By (\ref{eq:bands}), $e^{(E_V-E_F)/kT}=p/N_V$. With (\ref{eq:p1ni}) this turns (\ref{eq:occ}) into a law of mass action,
\begin{equation}
\frac{N_A^0}{N_A^-}=\frac{p}{p_1}.
\label{eq:mass}
\end{equation}
Together with $N_A^0+N_A^-=N_A$ it yields
\begin{equation}
N_A^0=\frac{N_A\,p}{p+p_1}.
\label{eq:neutral}
\end{equation}

\textbf{Charge balance.} Neutrality reads $p+N_D=n+N_A^-$. Inserting $N_A^-=N_A-N_A^0$ gives
\begin{equation}
p=\Delta-N_A^0+n .
\label{eq:balance}
\end{equation}
For the present result $n$ is set to zero. Then $N_A^0=\Delta-p$ and $N_A^-=p+N_D$, and (\ref{eq:mass}) becomes
\begin{equation}
\frac{p\,(p+N_D)}{\Delta-p}=p_1 .
\label{eq:major}
\end{equation}

\textbf{Substitution.} Put $p=(1-d)\Delta$. The denominator is $d\Delta$, and the bracket is
\begin{equation}
p+N_D=\Delta+N_D-d\Delta=N_A-d\Delta .
\label{eq:bracket}
\end{equation}
The factor $\Delta$ cancels between numerator and denominator, which leaves (\ref{eq:deficit}). This cancellation is the reason why $N_A$ sets the scale: near exhaustion almost all $N_A$ acceptors are negative, including those whose charge is balanced by donors, and each of them can capture a hole.

\textbf{Uniqueness and bounds.} On $0<d<1$ the factors $1-d$ and $1/d$ are positive and strictly decreasing, and $N_A-d\Delta$ is positive and decreasing. The right side of (\ref{eq:deficit}) thus falls strictly from infinity to zero and takes the value $p_1$ once. For the upper bound, (\ref{eq:deficit}) gives
\begin{equation}
d\,p_1=(1-d)(N_A-d\Delta)<N_A .
\label{eq:upper}
\end{equation}
For the lower bound, $\Delta\le N_A$ gives
\begin{equation}
d\,p_1\ge(1-d)^2N_A\ge(1-2d)N_A ,
\label{eq:lower}
\end{equation}
and solving for $d$ gives the left side of (\ref{eq:dbounds}). The ratio of the two bounds tends to 1 as $N_A/p_1\to0$, which proves (\ref{eq:dlead}).

At fixed net concentration $\Delta$, one has $N_A=\Delta/(1-K)$. The leading deficit then grows with compensation as $1/(1-K)$.

\subsection*{Proof of Result 2}

\textbf{Scaled balance.} Let $x=p/\Delta$. Equation (\ref{eq:bands}) gives $np=n_i^2$. With (\ref{eq:neutral}), the neutral acceptors and the electrons in units of $\Delta$ are
\begin{equation}
a(x)=\frac{N_A^0}{\Delta}=\frac{N_A\,x}{p_1+\Delta x},\qquad
b(x)=\frac{n}{\Delta}=\frac{n_i^2}{\Delta^2x}.
\label{eq:ab}
\end{equation}
The balance (\ref{eq:balance}) becomes
\begin{equation}
F(x)\equiv x-1+a(x)-b(x)=0 .
\label{eq:F}
\end{equation}
Here $a$ increases with $x$, since its derivative is $N_Ap_1/(p_1+\Delta x)^2>0$, and $b$ decreases. Hence $F$ increases strictly. It tends to minus infinity as $x\to0$ and to plus infinity as $x\to\infty$, so each temperature has one equilibrium value of $x$.

\textbf{Necessity.} On the plateau $0<a\le\delta$ and $0<b\le\delta$. Since $x=1-a+b$,
\begin{equation}
1-\delta<x<1+\delta .
\label{eq:xrange}
\end{equation}
The condition $a\le\delta$ is, after multiplication by the positive denominator in (\ref{eq:ab}),
\begin{equation}
p_1\ge\frac{x\,(N_A-\delta\Delta)}{\delta}.
\label{eq:acond}
\end{equation}
Replacing $x$ by its lower bound $1-\delta$ gives the first part of (\ref{eq:nec}). The condition $b\le\delta$ is $n_i^2\le\delta x\Delta^2$, and replacing $x$ by its upper bound $1+\delta$ gives the second part.

\textbf{Sufficiency.} The two conditions (\ref{eq:suf}) are equivalent to $a(1+\delta)\le\delta$ and $b(1-\delta)\le\delta$. Because $a$ increases and $b$ decreases,
\begin{equation}
F(1-\delta)=-\delta+a(1-\delta)-b(1-\delta)\le0 ,
\label{eq:Fminus}
\end{equation}
\begin{equation}
F(1+\delta)=\delta+a(1+\delta)-b(1+\delta)\ge0 .
\label{eq:Fplus}
\end{equation}
In the first line $a(1-\delta)\le a(1+\delta)\le\delta$ was used, in the second $b(1+\delta)\le b(1-\delta)\le\delta$. The equilibrium value of $x$ therefore lies between $1-\delta$ and $1+\delta$. It follows that $a(x)\le a(1+\delta)\le\delta$ and $b(x)\le b(1-\delta)\le\delta$, which is the definition (\ref{eq:plateau}).

\textbf{Strong inequalities.} Since $\Delta\le N_A$, the first part of (\ref{eq:nec}) implies
\begin{equation}
\frac{N_A}{p_1}\le\frac{\delta}{(1-\delta)^2}.
\label{eq:strong}
\end{equation}
As $\delta\to0$, both $N_A/p_1$ and $n_i/\Delta$ must tend to zero. Conversely, $N_A/p_1\le\delta/(1+\delta)$ and $n_i/\Delta\le\sqrt{\delta(1-\delta)}$ suffice by (\ref{eq:suf}). The intrinsic condition contains a square root because the electron share is quadratic in $n_i$: at $x=1$ it equals $(n_i/\Delta)^2$.

\subsection*{Proof of Result 3}

The necessary conditions (\ref{eq:nec}), solved for $\Delta$, read
\begin{equation}
\Delta\ge\frac{N_A}{\delta}-\frac{p_1(T)}{1-\delta},\qquad
\Delta\ge\frac{n_i(T)}{\sqrt{\delta(1+\delta)}} .
\label{eq:two}
\end{equation}
The first bound falls strictly with $T$ from $N_A/\delta$ without limit, and the second rises strictly from zero. They meet at one temperature, the root $T_o$ of (\ref{eq:To}). Below $T_o$ the first bound exceeds its value at $T_o$; above $T_o$ the second does. The larger of the two bounds is thus smallest at $T_o$, where it equals $\Delta_o$. If $\Delta<\Delta_o$, no temperature satisfies both necessary conditions, and there is no plateau.

The same argument applied to (\ref{eq:suf}) replaces $1-\delta$ by $1+\delta$ in the first bound and $1+\delta$ by $1-\delta$ under the root. If $\Delta\ge\Delta_s$, the temperature $T_s$ satisfies both sufficient conditions and belongs to the plateau. The restriction $\Delta\le N_A$ expresses $K\ge0$. This completes the proof.

\subsection*{Why $p=\Delta$ alone does not mark a plateau}

By (\ref{eq:F}), $p=\Delta$ holds if and only if $a(1)=b(1)$, that is
\begin{equation}
\frac{N_A}{p_1(T)+\Delta}=\frac{n_i(T)^2}{\Delta^2}.
\label{eq:cross}
\end{equation}
The left side decreases strictly with $T$ from $N_A/\Delta$ to zero, while the right side increases from zero without bound. For every $K<1$ there is thus one temperature at which $p=\Delta$. There the missing holes and the generated electrons cancel, whatever their size. The definition (\ref{eq:plateau}) limits each of them separately and so excludes a cancellation in which they exceed $\delta\Delta$.

\subsection*{Numerical illustration: a model of gold-doped p-type germanium}

The gold centre is represented by one acceptor level at an assumed depth $E_A=$ 0.16 eV with an assumed weight ratio $g=$ 4. The assumed effective densities of states at 300 K are $N_V=$ 5 × 10¹⁸ $\mathrm{cm^{-3}}$ and $N_C=$ 10¹⁹ $\mathrm{cm^{-3}}$. The gap is the compiled value for germanium at 300 K, $E_g=$ 0.66 eV (listed by Wing 2021), and the model holds it constant. The acceptor concentration is $N_A=$ 10¹⁴ $\mathrm{cm^{-3}}$ and the tolerance is $\delta=$ 0.1. All results below are those of this model.

\textbf{One temperature inside the plateau.} Take $K=$ 0.5 and $T=$ 280 K. Equation (\ref{eq:p1ni}) gives $p_1=$ 1.49 × 10¹⁵ $\mathrm{cm^{-3}}$ and $n_i=$ 7.32 × 10¹² $\mathrm{cm^{-3}}$. The root of (\ref{eq:F}) is $p/\Delta=$ 0.960, with a neutral-acceptor share $N_A^0/\Delta=$ 0.0626 and an electron share $n/\Delta=$ 0.0224. Both shares are below $\delta$, so this temperature belongs to the plateau.

With electrons omitted, (\ref{eq:deficit}) gives $d=$ 0.0612, below the bound $N_A/p_1=$ 0.0673. An uncompensated crystal with the same $\Delta$ has the smaller deficit 0.0316, as its total acceptor concentration is smaller.

\textbf{Temperature limits.} Replacing the inequalities in (\ref{eq:nec}) and (\ref{eq:suf}) by equalities gives the limits in kelvin for two compensation ratios:

\begin{center}
\begin{tabular}{lcc}
\hline
Limit & $K=$ 0.5 & $K=$ 0.95 \\
\hline
lower, necessary & 262.1 & 263.5 \\
lower, sufficient & 268.3 & 269.8 \\
upper, sufficient & 293.8 & 253.4 \\
upper, necessary & 295.9 & 254.9 \\
\hline
\end{tabular}
\end{center}

For $K=$ 0.5 the sufficient limits enclose an interval, and every temperature in it belongs to the plateau. For $K=$ 0.95 the necessary upper limit lies below the necessary lower limit, so no temperature qualifies. The hole concentration still passes through $\Delta$, at 256.7 K according to (\ref{eq:cross}), but the two cancelling shares are then 0.139 each, above the tolerance.

\textbf{Closure.} Equations (\ref{eq:To}) to (\ref{eq:Deltas}) guarantee a plateau for $K$ up to $1-\Delta_s/N_A=$ 0.864 and exclude it for $K$ above $1-\Delta_o/N_A=$ 0.915. In this model the plateau disappears while the net acceptor concentration is still at least $\Delta_o=$ 8.50 × 10¹² $\mathrm{cm^{-3}}$.